**Thermoelectric current and melt forcing at a curved crystal-melt interface**

For an interface \(z=a\cos kx\) of small slope, the program tests the melt current \(J_z=-\sigma_e\Delta S\,G^*ka\,e^{-kz}\cos kx\). Here \(\Delta S\) is the Seebeck coefficient of the crystal minus that of the melt, \(\sigma_e=\sigma_s\sigma_l/(\sigma_s+\sigma_l)\) combines the electrical conductivities, and \(G^*\) is the mean of the two temperature gradients weighted by heat conductivity. A finite-element solution of the heat and charge equations at \(ka=0.02\) agrees with the current formula to 0.05%. At the example's slope, \(ka=0.157\), a curved interface held isothermal gives no current beyond rounding error. For a uniform field normal to \(z\), symbolic algebra for an oblique wave asserts that pressure can balance all of \(\mathbf J\times\mathbf B\) except \(J_z(\hat{\mathbf k}\cdot\mathbf B)\,\hat{\mathbf z}\times\hat{\mathbf k}\), and surface quadrature asserts that half of the force remains on the axis of a round dome. Further assertions cover the force direction over a crest, the weak-field velocity profile and the Peltier correction. For rough germanium values and a 10 mT field, the output shows 0.48 A/cm², 48 N/m³ and a creeping-flow velocity of about 5 mm/s. This speed belongs to an ideal steady parallel flow, which is linearly unstable at the output's Reynolds number of 26 and would not persist. The force scale printed for the neglected solutal buoyancy is about a tenth of the thermoelectric force. It treats the silicon variation along the interface as a lateral variation at fixed height, which makes it a high estimate if growth and diffusion maintain that variation.

## Numerical verification

```python
"""Thermoelectric current and melt forcing at a curved crystal-melt interface.

Result under test: for an interface z = a cos(kx), melt above, small k*a,
  J_z = -sig_e * dS * Gstar * k*a * exp(-k z) * cos(kx)       (in the melt)
  dS = S_solid - S_melt, sig_e = sig_s*sig_m/(sig_s+sig_m),
  Gstar = (K_s G_s + K_m G_m)/(K_s + K_m).
In a uniform field B normal to z, the part of J x B not balanced by pressure
is J_z (khat.B) (zhat x khat). An isothermal interface gives no current.
K: heat conductivity, G: temperature gradient, sig: electrical conductivity,
S: Seebeck coefficient with J = sig*(E - S grad T). SI units inside.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Rough typical properties of germanium near its melting point
T_melt = 1211.0
S_s, S_m = -100e-6, -5e-6
sig_s, sig_m = 1.2e5, 1.5e6
K_s, K_m = 17.0, 45.0
rho, visc = 5500.0, 7e-4
molar_heat, molar_mass = 37e3, 0.0726
surface_energy = 0.2
beta_T, beta_C = 1e-4, 0.45
k_seg = 5.5                      # silicon in germanium, solid/melt ratio
dSdC = 1e-6 / 0.01               # assumed: 1 microvolt/K per atomic percent
# Chosen growth conditions
amp, wavelength = 1e-4, 4e-3
G_m, V, B = 2000.0, 1e-3 / 3600, 0.010

k = 2 * np.pi / wavelength
dS = S_s - S_m
sig_e = sig_s * sig_m / (sig_s + sig_m)
latent = molar_heat / molar_mass
G_s = (K_m * G_m + rho * latent * V) / K_s
Gstar = (K_s * G_s + K_m * G_m) / (K_s + K_m)
T_amp = Gstar * amp
J0 = -sig_e * dS * k * T_amp
F0 = J0 * B
u_max = F0 / (2 * np.e * visc * k**2)


def finite_elements(a, isothermal=False, shift=0.0):
    """Solve heat flow, then div[sig(grad phi + S grad T)] = 0, on half a period.

    Returns interface temperature amplitude, wall-referred J_z amplitude,
    and the largest current density in any element."""
    nx, nz = 40, 72
    x = np.linspace(0, np.pi / k, nx + 1)
    zeta = np.linspace(-6, 6, 2 * nz + 1) / k
    X, Z0 = np.meshgrid(x, zeta, indexing="ij")
    Z = Z0 + a * np.cos(k * X) * np.clip(1 - k * abs(Z0), 0, None)
    ids = np.arange(X.size).reshape(X.shape)
    n00, n10 = ids[:-1, :-1].ravel(), ids[1:, :-1].ravel()
    n01, n11 = ids[:-1, 1:].ravel(), ids[1:, 1:].ravel()
    tri = np.vstack([np.c_[n00, n10, n11], np.c_[n00, n11, n01]])
    in_solid = np.tile(np.tile(np.arange(2 * nz) < nz, nx), 2)
    px, pz = X.ravel()[tri], Z.ravel()[tri]
    gx = np.roll(pz, -1, 1) - np.roll(pz, -2, 1)
    gz = np.roll(px, -2, 1) - np.roll(px, -1, 1)
    area2 = (px * gx).sum(1)
    assert area2.min() > 0
    gx, gz = gx / area2[:, None], gz / area2[:, None]

    def stiffness(coef):
        local = gx[:, :, None] * gx[:, None, :] + gz[:, :, None] * gz[:, None, :]
        local = local * (coef * area2 / 2)[:, None, None]
        rows = np.repeat(tri, 3, axis=1).ravel()
        cols = np.tile(tri, (1, 3)).ravel()
        return coo_matrix((local.ravel(), (rows, cols)),
                          shape=(X.size, X.size)).tocsr()

    def solve(matrix, load, fixed, values):
        out = np.zeros(X.size)
        out[fixed] = values
        free = np.setdiff1d(np.arange(X.size), fixed)
        rhs = (load - matrix @ out)[free]
        out[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
        return out

    weight = np.full(nx + 1, x[1])
    weight[[0, -1]] /= 2
    load = np.zeros(X.size)
    load[ids[:, -1]] = K_m * G_m * weight
    load[ids[:, nz]] += rho * latent * V * weight
    fixed, values = ids[:, 0], np.full(nx + 1, -G_s * 6 / k)
    if isothermal:
        fixed = np.r_[fixed, ids[:, nz]]
        values = np.r_[values, np.zeros(nx + 1)]
    T = solve(stiffness(np.where(in_solid, K_s, K_m)), load, fixed, values)
    sig = np.where(in_solid, sig_s, sig_m)
    See = np.where(in_solid, S_s, S_m) + shift
    phi = solve(stiffness(sig), -(stiffness(sig * See) @ T),
                np.array([0]), np.array([0.0]))
    Jx = -sig * ((gx * phi[tri]).sum(1) + See * (gx * T[tri]).sum(1))
    Jz = -sig * ((gz * phi[tri]).sum(1) + See * (gz * T[tri]).sum(1))
    project = 2 * k / np.pi * weight * np.cos(k * x)
    j = nz + 18                     # a flat row of nodes at k z = 1.5
    step = zeta[j + 1] - zeta[j]
    lo, hi = ids[:, j], ids[:, j + 1]
    Jrow = -sig_m * (phi[hi] - phi[lo] + (S_m + shift) * (T[hi] - T[lo])) / step
    J_wall = project @ Jrow * np.exp(k * (zeta[j] + step / 2))
    return project @ T[ids[:, nz]], J_wall, np.hypot(Jx, Jz).max()


# Small slope: temperature and current laws against the field equations
a_small = 0.02 / k
T_num, J_num, _ = finite_elements(a_small)
ratio_T = T_num / (Gstar * a_small)
ratio_J = J_num / (-sig_e * dS * Gstar * k * a_small)
assert abs(ratio_T - 1) < 5e-3, ratio_T
assert abs(ratio_J - 1) < 1e-2, ratio_J      # mesh error of linear elements
# Example slope, common shift of S, and isothermal curved interface
T_ex, J_ex, J_peak = finite_elements(amp)
slope_change = J_ex / J0 / ratio_J - 1
assert abs(slope_change) < 0.1, slope_change
_, J_shift, _ = finite_elements(amp, shift=50e-6)
assert abs(J_shift / J_ex - 1) < 1e-6
_, _, J_iso = finite_elements(amp, isothermal=True)
assert J_iso < 1e-6 * J_peak, (J_iso, J_peak)

# Force direction over the crest, from the numerically found current
force_vec = np.cross([0, 0, J_ex], [B, 0, 0])
predicted = (S_m - S_s) * Gstar * np.cross([0, 0, 1], [B, 0, 0])
assert force_vec @ predicted > 0 and force_vec[1] > 0

# Pressure-free part of J x B for an oblique mode, wave vector (3, 4)
x, y, z, Bx, By = sp.symbols("x y z B_x B_y", real=True)
psi = sp.cos(3 * x + 4 * y) * sp.exp(-5 * z)
J = sp.Matrix([-sp.diff(psi, q) for q in (x, y, z)])
force = J.cross(sp.Matrix([Bx, By, 0]))
khat = sp.Matrix([sp.Rational(3, 5), sp.Rational(4, 5), 0])
driving = J[2] * khat.dot(sp.Matrix([Bx, By, 0])) * sp.Matrix([0, 0, 1]).cross(khat)
rest = force - driving
curl = sp.Matrix([sp.diff(rest[2], y) - sp.diff(rest[1], z),
                  sp.diff(rest[0], z) - sp.diff(rest[2], x),
                  sp.diff(rest[1], x) - sp.diff(rest[0], y)])
assert all(sp.simplify(c) == 0 for c in curl)
assert sp.simplify(sum(sp.diff(driving[i], q)
                       for i, q in enumerate((x, y, z)))) == 0
assert driving[2] == 0

# Round dome: current potential 1/sqrt(r^2+(z+d)^2), B along x, unit d and B.
# Pressure from its wall-normal gradient by surface quadrature.
dome_fractions = []
for height in (0.3, 1.0, 2.5):
    theta = np.arange(32) * 2 * np.pi / 32

    def ring(r):
        y_src = r * np.sin(theta)
        Fz = -y_src / (r**2 + 1)**1.5
        return np.mean(-Fz * y_src) * r / (r**2 + height**2)**1.5

    dp_dy = quad(ring, 0, np.inf, epsabs=1e-11, limit=200)[0]
    Fy = 1 / (height + 1)**2
    dome_fractions.append((Fy - dp_dy) / Fy)
assert np.allclose(dome_fractions, 0.5, atol=1e-6), dome_fractions


def flow_with_damping(field):
    """Chebyshev solution of flow and potential, motional current included.

    Returns s = k z and the along-ridge velocity amplitude."""
    N, length = 64, 20.0
    t = np.cos(np.pi * np.arange(N + 1) / N)
    c = np.r_[2, np.ones(N - 1), 2] * (-1.0)**np.arange(N + 1)
    diff = t[:, None] - t[None, :] + np.eye(N + 1)
    D = np.outer(c, 1 / c) / diff
    D -= np.diag(D.sum(1))
    D *= -2 / length
    s = length * (1 - t) / 2
    I, O = np.eye(N + 1), np.zeros((N + 1, N + 1))
    g = field / (visc * k**2)
    # unknowns: velocity/field and melt potential
    top = np.hstack([D @ D - I - g * sig_m * field * I, -g / field * sig_m * k * D])
    low = np.hstack([field**2 / k * D, D @ D - I])
    M, rhs = np.vstack([top, low]), np.zeros(2 * N + 2)
    M[0], M[N] = np.hstack([I, O])[0], np.hstack([I, O])[N]
    M[N + 1] = np.r_[np.zeros(N + 1), sig_m * D[0] - sig_s * I[0]] / sig_m
    rhs[N + 1] = sig_s * dS * T_amp / sig_m
    M[2 * N + 1] = np.hstack([O, I])[N]
    return s, np.linalg.solve(M, rhs)[:N + 1] * field


B_weak = 1e-5
s, u_weak = flow_with_damping(B_weak)
u_formula = J0 * B_weak * s * np.exp(-s) / (2 * visc * k**2)
assert np.max(abs(u_weak - u_formula)) < 1e-5 * np.max(abs(u_formula))
s, u_damped = flow_with_damping(B)
u_undamped = F0 * s * np.exp(-s) / (2 * visc * k**2)
damping = 1 - u_damped.max() / u_undamped.max()
Ha = B / k * np.sqrt(sig_m / visc)

# Peltier heat at the interface: coupled mode amplitudes
# unknowns: melt and solid temperature, melt and solid current potential
Z_peltier = T_melt * dS**2 * sig_e / (K_s + K_m)
matrix = np.array([[1, -1, 0, 0],
                   [K_m, K_s, -T_melt * dS * sig_m, 0],
                   [0, 0, sig_m, sig_s],
                   [-dS, 0, -1, 1]])
modes = np.linalg.solve(matrix, [(G_s - G_m) * amp, 0, 0, dS * G_m * amp])
T_peltier = G_m * amp + modes[0]
assert abs(T_peltier * (1 + Z_peltier) / T_amp - 1) < 1e-9

# Sizes of other neglected effects
slope_liq = (k_seg - 1) * const.R * T_melt**2 / molar_heat
C_amp = T_amp / slope_liq
T_cap = surface_energy * T_melt / (rho * latent) * k**2 * amp
T_side = K_s * (G_s - G_m) * amp / (K_s + K_m)
buoy_T = rho * const.g * beta_T * T_side
buoy_C = rho * const.g * beta_C * C_amp
S_comp = dSdC * C_amp / (abs(dS) * k * amp)
B_ind = const.mu_0 * J0 / k
Re = rho * u_max / (visc * k)
spin_up = rho / (visc * k**2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough germanium values, chosen growth conditions)")
show("melting temperature", T_melt, "K")
show("Seebeck solid", S_s * 1e6, "uV/K")
show("Seebeck melt", S_m * 1e6, "uV/K")
show("conductivity solid", sig_s / 100, "S/cm")
show("conductivity melt", sig_m / 100, "S/cm")
show("heat conductivity solid", K_s, "W/(m K)")
show("heat conductivity melt", K_m, "W/(m K)")
show("melt density", rho, "kg/m3")
show("melt viscosity", visc * 1e3, "mPa s")
show("molar heat of fusion", molar_heat / 1e3, "kJ/mol")
show("Si segregation coefficient", k_seg)
show("ridge amplitude", amp * 1e3, "mm")
show("ridge wavelength", wavelength * 1e3, "mm")
show("melt gradient", G_m / 100, "K/cm")
show("growth rate", V * 3.6e6, "mm/h")
show("magnetic field", B * 1e3, "mT")
print("RESULTS")
show("slope parameter k*a", k * amp)
show("decay length 1/k", 1e3 / k, "mm")
show("solid gradient", G_s / 100, "K/cm")
show("effective gradient Gstar", Gstar / 100, "K/cm")
show("interface temperature amplitude", T_amp, "K")
show("liquidus slope for Si", slope_liq / 100, "K/at%")
show("Si variation amplitude along interface, melt side", C_amp * 100, "at%")
show("Seebeck difference solid-melt", dS * 1e6, "uV/K")
show("effective conductivity", sig_e / 100, "S/cm")
show("crest current density J_z", J0 / 1e4, "A/cm2")
show("crest force along zhat x B", F0, "N/m3")
show("largest creeping velocity", u_max * 1e3, "mm/s")
print("TESTS")
show("T amplitude, elements/formula, ka=0.02", ratio_T, digits=5)
show("J amplitude, elements/formula, ka=0.02", ratio_J, digits=5)
show("isothermal/non-isothermal peak current", J_iso / J_peak, digits=2)
show("driving fraction on dome axis", dome_fractions[1], digits=5)
print("NEGLECTED EFFECTS")
show("finite-slope change of current", slope_change * 100, "%", 3)
show("Hartmann number B/k*sqrt(sig/visc)", Ha, digits=3)
show("magnetic damping of largest velocity at grid nodes", damping * 100, "%", 3)
show("Peltier ratio Z", Z_peltier, digits=3)
show("capillary temperature amplitude", T_cap * 1e6, "uK", 3)
show("capillary/interface temperature", T_cap / T_amp, digits=3)
show("thermal buoyancy scale", buoy_T, "N/m3", 3)
show("solutal buoyancy scale", buoy_C, "N/m3", 3)
show("composition-dependent S, relative", S_comp, digits=2)
show("induced magnetic field", B_ind * 1e6, "uT", 3)
show("Reynolds number u/(k nu)", Re, digits=3)
show("viscous spin-up time", spin_up, "s", 3)
print("PASS")
```

Output:

```
INPUTS (rough germanium values, chosen growth conditions)
melting temperature: 1211 K
Seebeck solid: -100 uV/K
Seebeck melt: -5 uV/K
conductivity solid: 1200 S/cm
conductivity melt: 1.5e+04 S/cm
heat conductivity solid: 17 W/(m K)
heat conductivity melt: 45 W/(m K)
melt density: 5500 kg/m3
melt viscosity: 0.7 mPa s
molar heat of fusion: 37 kJ/mol
Si segregation coefficient: 5.5
ridge amplitude: 0.1 mm
ridge wavelength: 4 mm
melt gradient: 20 K/cm
growth rate: 1 mm/h
magnetic field: 10 mT
RESULTS
slope parameter k*a: 0.1571
decay length 1/k: 0.6366 mm
solid gradient: 53.4 K/cm
effective gradient Gstar: 29.16 K/cm
interface temperature amplitude: 0.2916 K
liquidus slope for Si: 14.83 K/at%
Si variation amplitude along interface, melt side: 0.01966 at%
Seebeck difference solid-melt: -95 uV/K
effective conductivity: 1111 S/cm
crest current density J_z: 0.4835 A/cm2
crest force along zhat x B: 48.35 N/m3
largest creeping velocity: 5.149 mm/s
TESTS
T amplitude, elements/formula, ka=0.02: 1
J amplitude, elements/formula, ka=0.02: 1.0005
isothermal/non-isothermal peak current: 6.4e-10
driving fraction on dome axis: 0.5
NEGLECTED EFFECTS
finite-slope change of current: 0.285 %
Hartmann number B/k*sqrt(sig/visc): 0.295
magnetic damping of largest velocity at grid nodes: 2.44 %
Peltier ratio Z: 0.0196
capillary temperature amplitude: 21.3 uK
capillary/interface temperature: 7.31e-05
thermal buoyancy scale: 0.494 N/m3
solutal buoyancy scale: 4.77 N/m3
composition-dependent S, relative: 0.0013
induced magnetic field: 3.87 uT
Reynolds number u/(k nu): 25.8
viscous spin-up time: 3.18 s
PASS
```
